# Fermi-level shift of weakly bound graphene on a metal: a program that tests the result

```python
"""Fermi-level shift of weakly bound graphene on a metal.

Result under test:
    x = sgn(Phi) * (sqrt(1 + 4*beta*|Phi|) - 1) / (2*beta)
    x    = Dirac energy minus Fermi energy (positive: holes in graphene)
    Phi  = W_metal - W_graphene - Delta_c
    beta = e^2 d / (pi eps0 hbar^2 v^2)
W_metal, W_graphene: work functions; Delta_c: short-range lowering of the
metal work function; d: effective plate separation; v: Fermi velocity.
Energies are in eV, lengths in nm, areal densities in nm^-2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, quad, trapezoid
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

COULOMB = const.e / const.epsilon_0 * 1e9      # e^2/eps0 in eV nm


def hbar_v(velocity):
    """hbar times velocity, in eV nm."""
    return const.hbar * velocity / const.e * 1e9


def beta_of(d, velocity):
    return COULOMB * d / (np.pi * hbar_v(velocity) ** 2)


def closed_shift(phi, d, velocity):
    b = beta_of(d, velocity)
    return np.sign(phi) * (np.sqrt(1 + 4 * b * abs(phi)) - 1) / (2 * b)


def numerical_shift(charge, phi, d):
    """Root of the potential balance for any signed hole density."""
    limit = abs(phi) + 0.1
    return brentq(lambda x: x + COULOMB * d * charge(x) - phi,
                  -limit, limit, xtol=1e-14)


# Inputs of the example (rough or assumed values)
w_metal, w_graphene, delta_c = 4.2, 4.5, 0.9
gap, speed = 0.09, 1.0e6
lattice_constant = 0.246
temperature = 300.0
overlap, broadening, half_gap = 0.13, 0.10, 0.05
speed_alt = 1.1e6

hv = hbar_v(speed)
beta = beta_of(gap, speed)
phi = w_metal - w_graphene - delta_c
shift = closed_shift(phi, gap, speed)


def cone_charge(x):
    return x * abs(x) / (np.pi * hv ** 2)


# Honeycomb lattice: count states over the whole Brillouin zone
hopping = 2 * hv / (np.sqrt(3) * lattice_constant)
cell_area = np.sqrt(3) / 2 * lattice_constant ** 2
n_grid = 3001
phase = 2 * np.pi * (np.arange(n_grid) + 0.5) / n_grid
f_squared = (3 + 2 * np.cos(phase)[:, None] + 2 * np.cos(phase)[None, :]
             + 2 * np.cos(phase[:, None] - phase[None, :]))
f_low = f_squared[f_squared < (2.0 / hopping) ** 2]
levels = np.sort(hopping * np.sqrt(np.maximum(f_low, 0)))
del f_squared, f_low


def lattice_charge(x, s=0.0):
    """Signed hole density from the lattice count, with orbital overlap s."""
    bare_energy = abs(x) / (1 - s * x / hopping)
    count = np.searchsorted(levels, bare_energy)
    return np.sign(x) * 2 * count / n_grid ** 2 / cell_area


for energy in (0.2, -0.3):
    assert abs(lattice_charge(energy) / cone_charge(energy) - 1) < 0.01

# Overlap bands against a generalized diagonalization at one wavevector
f = 1 + np.exp(1j * 2.0) + np.exp(-1j * 1.9)
hamiltonian = np.array([[0, -hopping * f], [-hopping * np.conj(f), 0]])
metric = np.array([[1, overlap * f], [overlap * np.conj(f), 1]])
bands = eigh(hamiltonian, metric, eigvals_only=True)
for band in bands:
    # x is minus the energy of a level relative to the Dirac point
    bare = abs(band) / (1 + overlap * band / hopping)
    assert abs(bare - hopping * abs(f)) < 1e-10

# Poisson equation for smooth, asymmetric charge layers (holes in graphene)
z = np.linspace(-2, 2, 40001)
tail, sheet_position, sheet_width, density = 0.02, 0.15, 0.03, 0.3
depth = np.maximum(-z, 0)
metal_layer = -density * depth * np.exp(-depth / tail) / tail ** 2
sheet_layer = density * np.exp(-((z - sheet_position) / sheet_width) ** 2 / 2)
sheet_layer /= sheet_width * np.sqrt(2 * np.pi)
slope = COULOMB * cumulative_trapezoid(metal_layer + sheet_layer, z, initial=0)
poisson_step = trapezoid(slope, z)
centroid_distance = sheet_position + 2 * tail
plate_step = -COULOMB * density * centroid_distance
assert abs(poisson_step / plate_step - 1) < 1e-4


# Minimum of the total energy, with band energy summed in k space
def total_energy(n, drive):
    k_fermi = np.sqrt(np.pi * abs(n))
    band_energy = quad(lambda k: 4 * k / (2 * np.pi) * hv * k, 0, k_fermi)[0]
    return -drive * n + band_energy + COULOMB * gap * n ** 2 / 2


for drive in (phi, -0.1, 0.1, 1.5):
    best = minimize_scalar(total_energy, bounds=(-2, 2), args=(drive,),
                           method="bounded", options={"xatol": 1e-10})
    assert abs(best.x - cone_charge(closed_shift(drive, gap, speed))) < 1e-6
    # the analytic band energy used in the energy argument
    n = abs(best.x)
    analytic = (-drive * best.x + 2 / 3 * np.sqrt(np.pi) * hv * n ** 1.5
                + COULOMB * gap * n ** 2 / 2)
    assert abs(best.fun - analytic) < 1e-10

# Weak and strong driving limits, against numerical roots
p = 1e-3
u = beta * numerical_shift(cone_charge, p / beta, gap)
assert abs(u - (p - p ** 2)) < 3 * p ** 3
p = 1e4
u = beta * numerical_shift(cone_charge, p / beta, gap)
assert abs(u - (np.sqrt(p) - 0.5)) < 0.2 / np.sqrt(p)

# Sensitivity to the work-function difference, and its capacitance form
h = 1e-4
slope_numeric = (numerical_shift(cone_charge, phi + h, gap)
                 - numerical_shift(cone_charge, phi - h, gap)) / (2 * h)
sensitivity = 1 / (1 + 2 * beta * abs(shift))
assert abs(slope_numeric - sensitivity) < 1e-6
c_gap = const.epsilon_0 / (gap * 1e-9)
dos = (cone_charge(shift + h) - cone_charge(shift - h)) / (2 * h)
c_quantum = const.e * dos * 1e18
assert abs(c_gap / (c_gap + c_quantum) - slope_numeric) < 1e-6

# Effects left out of the formula, for the numbers of the example
kt = const.k * temperature / const.e
energy_grid = np.linspace(0, 3, 6001)


def warm_charge(x):
    occupation = expit((x - energy_grid) / kt) - expit((-x - energy_grid) / kt)
    return 2 / (np.pi * hv ** 2) * trapezoid(energy_grid * occupation,
                                            energy_grid)


nodes, weights = np.polynomial.hermite_e.hermegauss(40)
weights = weights / weights.sum()


def broadened_charge(x):
    return np.sum(weights * cone_charge(x + broadening * nodes))


def gapped_charge(x):
    return np.sign(x) * max(x ** 2 - half_gap ** 2, 0) / (np.pi * hv ** 2)


x_lattice = numerical_shift(lattice_charge, phi, gap)
x_overlap = numerical_shift(lambda x: lattice_charge(x, overlap), phi, gap)
x_warm = numerical_shift(warm_charge, phi, gap)
x_broad = numerical_shift(broadened_charge, phi, gap)
x_gapped = numerical_shift(gapped_charge, phi, gap)
x_speed = closed_shift(phi, gap, speed_alt)
small_drive = -0.1
assert abs(numerical_shift(lattice_charge, small_drive, gap)
           - closed_shift(small_drive, gap, speed)) < 1e-3

carrier = cone_charge(shift)
dipole_step = -COULOMB * carrier * gap
covered = w_graphene + shift
assert abs(covered - (w_metal - delta_c + dipole_step)) < 1e-10
field = COULOMB * abs(carrier) * 10            # V/nm to MV/cm


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("Graphene on fcc Pb, rough or assumed inputs")
show("metal work function", w_metal, "eV", 1)
show("graphene work function", w_graphene, "eV", 1)
show("short-range lowering Delta_c", delta_c, "eV", 1)
show("effective plate separation d", gap, "nm", 2)
print(f"Fermi velocity: {speed:.1e} m/s")
show("e^2/eps0", COULOMB, "eV nm")
show("hbar v", hv, "eV nm", 4)
print("Results of the closed formula")
show("driving energy Phi", phi, "eV", 2)
show("beta", beta, "1/eV")
show("beta |Phi|", beta * abs(phi), "")
show("square root in the formula", np.sqrt(1 + 4 * beta * abs(phi)), "")
show("shift x = E_D - E_F", shift, "eV")
print(f"shift x in joule: {shift * const.e:.3e} J")
print(f"electron density in graphene: {-carrier * 1e14:.3e} cm^-2")
show("electron-energy step of transfer dipole", dipole_step, "eV")
show("field between the plates", field, "MV/cm", 1)
show("work function of covered metal", covered, "eV")
show("metal work function at n/p crossover", w_graphene + delta_c, "eV", 1)
show("sensitivity dx/dPhi", sensitivity, "")
show("gap capacitance", c_gap * 100, "uF/cm^2", 1)
show("quantum capacitance", c_quantum * 100, "uF/cm^2", 1)
show("shift if Delta_c is left out",
     closed_shift(w_metal - w_graphene, gap, speed), "eV")
print("Neglected effects: change of x")
show("lattice constant", lattice_constant, "nm")
show("hopping matched to v", hopping, "eV")
show("band curvature (last digit uncertain)", 1000 * (x_lattice - shift), "meV", 1)
show("assumed orbital overlap", overlap, "", 2)
show("curvature and overlap together", 1000 * (x_overlap - shift), "meV", 1)
show("temperature", temperature, "K", 0)
show("thermal occupation", 1000 * (x_warm - shift), "meV", 1)
show("assumed Gaussian broadening, std. dev.", 1000 * broadening, "meV", 0)
show("effect of broadening", 1000 * (x_broad - shift), "meV", 1)
show("assumed half gap", 1000 * half_gap, "meV", 0)
show("effect of gap", 1000 * (x_gapped - shift), "meV", 1)
print(f"alternative Fermi velocity: {speed_alt:.1e} m/s")
show("effect of that velocity", 1000 * (x_speed - shift), "meV", 1)
print("Input uncertainty: shift x")
for d_trial in (0.06, 0.12):
    show(f"with d = {d_trial:.2f} nm",
         closed_shift(phi, d_trial, speed), "eV")
for c_trial in (0.7, 1.1):
    show(f"with Delta_c = {c_trial:.1f} eV",
         closed_shift(w_metal - w_graphene - c_trial, gap, speed), "eV")
print("all good")
```

Running it gives:

```
Graphene on fcc Pb, rough or assumed inputs
metal work function: 4.2 eV
graphene work function: 4.5 eV
short-range lowering Delta_c: 0.9 eV
effective plate separation d: 0.09 nm
Fermi velocity: 1.0e+06 m/s
e^2/eps0: 18.095 eV nm
hbar v: 0.6582 eV nm
Results of the closed formula
driving energy Phi: -1.20 eV
beta: 1.197 1/eV
beta |Phi|: 1.436
square root in the formula: 2.597
shift x = E_D - E_F: -0.667 eV
shift x in joule: -1.069e-19 J
electron density in graphene: 3.271e+13 cm^-2
electron-energy step of transfer dipole: 0.533 eV
field between the plates: 59.2 MV/cm
work function of covered metal: 3.833 eV
metal work function at n/p crossover: 5.4 eV
sensitivity dx/dPhi: 0.385
gap capacitance: 9.8 uF/cm^2
quantum capacitance: 15.7 uF/cm^2
shift if Delta_c is left out: -0.234 eV
Neglected effects: change of x
lattice constant: 0.246 nm
hopping matched to v: 3.090 eV
band curvature (last digit uncertain): 1.5 meV
assumed orbital overlap: 0.13
curvature and overlap together: -10.0 meV
temperature: 300 K
thermal occupation: 1.0 meV
assumed Gaussian broadening, std. dev.: 100 meV
effect of broadening: 4.6 meV
assumed half gap: 50 meV
effect of gap: -1.2 meV
alternative Fermi velocity: 1.1e+06 m/s
effect of that velocity: -39.2 meV
Input uncertainty: shift x
with d = 0.06 nm: -0.751 eV
with d = 0.12 nm: -0.609 eV
with Delta_c = 0.7 eV: -0.587 eV
with Delta_c = 1.1 eV: -0.742 eV
all good
```
